VAN 'T HOFF LINE OF A HYDRIDE PLATEAU: SOLUTION KEY

QUESTION

A metallic host M takes up hydrogen from a gas at temperature T and pressure p. A hydrogen-poor phase α and a hydrogen-rich phase β can occur.

(a) Show that α and β coexist at one plateau pressure for each T, and express that pressure through Gibbs energies.
(b) Find the slope of ln p against 1/T, allowing the compositions of both phases to change with T.
(c) State when the plot is a straight line, and find the temperature at which the plateau lies at 1 bar.
(d) An additive A forms a stable compound with the dehydrided host. Find the new line.
(e) Evaluate the results near 300 K for a model hydride with the host formula LaNi5.

PREMISES AND CONVENTIONS

P1. M denotes one mole of host formula units. The host keeps its metal ratio and does not decompose, so it counts as one component. The composition x is the amount of H atoms, in moles, per mole of M.

P2. The gas is pure, ideal H2, held at T and p. The standard pressure is p0 = 1 bar.

P3. The Gibbs energies Gα(x,T) and Gβ(x,T), per mole of M, are smooth and strictly convex in x. Their dependence on pressure is neglected, as are interface and elastic coherency energies.

P4. The system is in equilibrium, so absorption and desorption occur at the same plateau pressure.

P5. ΔH and ΔS refer to the absorption of one mole of H2. A negative ΔH means that absorption releases heat.

PART (a): THE PLATEAU PRESSURE

At constant temperature the chemical potential μ of the gas, per mole of H2, obeys dμ = Vm dp, where Vm is the molar volume. For an ideal gas Vm = RT/p. Integration from p0 to p gives

μ = μ°(T) + RT ln(p/p0).   (1)

Let the solid and its gas reservoir together contain N moles of H2, counting absorbed hydrogen as H2. If the solid has composition x, the gas contains N − x/2 moles. The total Gibbs energy per mole of M is then

Gtot = G(x,T) + (N − x/2) μ.

At fixed T and p the term Nμ is constant. Equilibrium therefore minimises

Φ = G(x,T) − xμ/2.   (2)

Within each phase the minimum with respect to x satisfies

∂Gα/∂x = μ/2 at x = xα,   ∂Gβ/∂x = μ/2 at x = xβ.   (3)

Strict convexity makes each of these stationary points a minimum. It is assumed that both exist in the range of μ considered, and that xβ > xα throughout that range.

Let Φα and Φβ be the two minimum values. When μ changes, the contribution from the change of x vanishes by (3), which leaves

dΦα/dμ = −xα/2,   dΦβ/dμ = −xβ/2.

Hence

d(Φβ − Φα)/dμ = −(xβ − xα)/2 < 0.

The difference Φβ − Φα decreases strictly with μ, so it vanishes at no more than one μ. It is assumed that this zero lies in the range considered. Below it α has the lower Φ, and above it β has the lower Φ. By (1), μ rises strictly with p, so there is one coexistence pressure at each T.

Setting Φα = Φβ gives

Gβ − Gα = (xβ − xα) μ/2.   (4)

Equations (3) and (4) are the common-tangent conditions: the line touching both Gibbs-energy curves has slope μ/2. Combining (4) with (1) gives

RT ln(p/p0) = 2(Gβ − Gα)/(xβ − xα) − μ° ≡ ΔG.   (5)

The overall composition does not appear in (5). As hydrogen is added between xα and xβ, the fraction of β grows while p stays fixed. This is the plateau.

The quantity ΔG is the standard Gibbs energy of the reaction

ν MHxα + H2 → ν MHxβ,   ν = 2/(xβ − xα).   (6)

The hydrogen balance confirms ν: the left side contains ν xα + 2 moles of H, and the right side contains ν xβ moles.

PART (b): THE SLOPE

Write D = xβ − xα, and let a prime denote d/dT along the coexistence line. The compositions xα and xβ are taken to vary smoothly with T. The entropy of each phase is S = −∂G/∂T at fixed x.

Along the coexistence line both T and x change. By (3),

Gα′ = −Sα + (μ/2) xα′,
Gβ′ = −Sβ + (μ/2) xβ′.

Differentiating (4) therefore gives

−(Sβ − Sα) + (μ/2) D′ = D′ μ/2 + D μ′/2.

The terms in D′ cancel, so

μ′ = −2(Sβ − Sα)/D.   (7)

The shift of the phase boundaries thus makes no separate contribution to the slope.

Let S° = −dμ°/dT be the standard molar entropy of the gas and H° = μ° + TS° its standard molar enthalpy. Define

ΔS = 2(Sβ − Sα)/D − S°,
ΔH = 2(Hβ − Hα)/D − H°,   (8)

where H = G + TS for each solid phase. Equations (5) and (8) give ΔG = ΔH − TΔS. Equations (5) and (7) give ΔG′ = −ΔS.

Now differentiate ln(p/p0) = ΔG/(RT):

d ln(p/p0)/dT = −ΔS/(RT) − ΔG/(RT²)
= −(ΔG + TΔS)/(RT²)
= −ΔH/(RT²).   (9)

Since d(1/T) = −dT/T², this is equivalent to

d ln(p/p0)/d(1/T) = ΔH/R.   (10)

For exothermic absorption ΔH < 0. The plot against 1/T then slopes downward, and the plateau pressure rises with temperature.

PART (c): THE STRAIGHT LINE AND THE 1 BAR TEMPERATURE

Substituting ΔG = ΔH − TΔS into (5) gives

ln(p/p0) = ΔH/(RT) − ΔS/R.   (11)

This relation holds at each temperature with the values of ΔH and ΔS at that temperature. Differentiating ΔH = ΔG + TΔS gives

ΔH′ = −ΔS + ΔS + TΔS′ = TΔS′.

If ΔH is constant over a temperature interval, ΔS is therefore constant there too. Under this condition (11) is a straight line in 1/T, with slope ΔH/R and intercept −ΔS/R.

The plateau lies at p0 when the left side of (11) is zero. For nonzero ΔH and ΔS of equal sign, the temperature is

T0 = ΔH/ΔS.   (12)

For exothermic absorption a positive T0 requires ΔS < 0. Inserting ΔS = ΔH/T0 into (11) gives the equivalent form

ln(p/p0) = (ΔH/R)(1/T − 1/T0).   (13)

With ΔH < 0, (13) gives p < p0 below T0 and p > p0 above T0.

If a plateau pressure p* is required at a temperature T*, (11) fixes the enthalpy once ΔS is known:

ΔH = T*[ΔS + R ln(p*/p0)].   (14)

For p* = p0 this reduces to ΔH = T*ΔS.

PART (d): AN ADDITIVE THAT BINDS THE DEHYDRIDED HOST

The following premises are added for this part. The dehydrided host M contains no hydrogen, and the hydride has the fixed composition MHn. The additive A is a separate solid that takes up no hydrogen. With the host it forms the hydrogen-free compound MAy:

M + y A → MAy.   (15)

The solids do not dissolve in one another, and no further phases occur. The formation quantities ΔHf, ΔSf and ΔGf = ΔHf − TΔSf belong to (15), per mole of M. They are counted from the host M and the additive A, not from the separate elements of the host. The compound is stable against M and A, which means ΔGf < 0.

For fixed compositions the conditions (3) are not needed. Equality of Φ alone gives (5), with xα = 0 and xβ = n. The quantities ΔH and ΔS then belong to

(2/n) M + H2 → (2/n) MHn.   (16)

For one mole of M and y moles of A there are three candidate states:

State 1: M and A, unreacted.
State 2: the compound MAy.
State 3: the hydride MHn and free A.

Relative to state 1, their potentials Φ are

Φ2 − Φ1 = ΔGf,
Φ3 − Φ1 = (n/2)[ΔG − RT ln(p/p0)].   (17)

The second line follows because state 3 binds n/2 moles of H2, each with reaction Gibbs energy ΔG − RT ln(p/p0) at pressure p.

Since ΔGf < 0, state 1 lies above state 2 and is not the equilibrium state. The new plateau pressure p′ is reached when Φ2 = Φ3:

RT ln(p′/p0) = ΔG − (2/n) ΔGf.   (18)

Below p′ the compound has the lowest Φ. Above p′ the hydride with free A has the lowest Φ. The reaction on the new plateau is (16) minus 2/n times (15):

(2/n) MAy + H2 → (2/n) MHn + (2y/n) A.   (19)

Separating (18) into enthalpy and entropy gives

ΔH′ = ΔH − (2/n) ΔHf,
ΔS′ = ΔS − (2/n) ΔSf.   (20)

In (18) to (20) and below, the prime marks the system with additive and is not a derivative.

The enthalpy shift is minus the formation enthalpy of the compound per mole of H2. The minus sign arises because hydriding must break up the compound. If ΔHf < 0, ΔH′ lies above ΔH, so an exothermic absorption becomes less exothermic or even endothermic.

If ΔHf and ΔSf are also constant over the interval, the new line is

ln(p′/p0) = ΔH′/(RT) − ΔS′/R.   (21)

For ΔH′ and ΔS′ of equal sign it crosses p0 at T0′ = ΔH′/ΔS′. The pressure ratio at a common temperature follows from (5) and (18):

p′/p = exp[−2ΔGf/(nRT)] > 1.   (22)

A stable dehydrided compound therefore raises the plateau pressure. The sign of ΔGf decides this, so the entropy of formation must be included along with the enthalpy.

PART (e): NUMERICAL ILLUSTRATION FOR A MODEL LaNi5 HYDRIDE

The model host has the formula LaNi5. It is assumed to be free of hydrogen when dehydrided and to form a hydride with n = 6. The absorption entropy is assumed to be ΔS = −130 J/(mol K) per mole of H2. All reaction enthalpies and entropies are assumed constant over the temperatures used below. The results belong to this model.

Step 1: required enthalpy. The plateau is to lie at 1 bar at T* = 300 K. Equation (14) with p* = p0 gives

ΔH = T*ΔS = −39.0 kJ/mol of H2.

Step 2: effect of temperature. At 330 K, equation (11) gives

ln(p/p0) = 1.42,   p = 4.14 bar.

The pressure has risen above 1 bar, as (13) requires for ΔH < 0 and T > T0.

Step 3: additive. Let A form a compound with assumed formation values ΔHf = −12 kJ/mol and ΔSf = −6 J/(mol K), both per mole of LaNi5. At 300 K these give

ΔGf = −10.2 kJ/mol of LaNi5.

This is negative, so the compound satisfies the stability premise of part (d). Its formation enthalpy per mole of H2 is

(2/n) ΔHf = −4.00 kJ/mol.

Subtracting the formation terms according to (20) gives

ΔH′ = −35.0 kJ/mol of H2,
ΔS′ = −128 J/(mol K) per mole of H2.

Step 4: new plateau. At 300 K, equation (21) gives

ln(p′/p0) = 1.36,   p′ = 3.91 bar.

The new plateau reaches 1 bar at

T0′ = ΔH′/ΔS′ = 273 K.

In this model the additive makes absorption less exothermic, raises the plateau pressure at 300 K above 1 bar, and lowers the 1 bar temperature from 300 K to 273 K.